Best trap position for elastic two-step tunnelling through a triangular barrier

**Problem**

A metal contact on an n-type semiconductor is under reverse bias. The conduction-band edge starts at a height φ above the energy of an electron in the metal and falls linearly with distance x from the metal. It meets the electron's energy at x = w and continues to fall beyond. The electron may tunnel straight through this triangle, or cross in two elastic steps by way of one trap at x = sw, with 0 < s < 1.

Take a constant effective mass m, a parabolic band, and a localized trap that is neutral when empty. Leave out the image force and lattice relaxation. Each step has the rate ν exp(−2Sᵢ), where Sᵢ is the WKB action of that step and ν is the same for both steps and for every s.

(a) Find the two actions as functions of s.

(b) Find the steady two-step flow, and show that among traps resonant with the electron it is greatest where the actions are equal. Where is that, and how deep must the trap be?

(c) How sharp is the optimum, and how does it move if the prefactors differ? Compare the second result with a wave-mechanical model.

(d) How does the position depend on the electron's energy and on the shape of the barrier?

(e) Evaluate the results for a contact on GaN with φ = 1.0 eV, a field of 1 MV/cm and m = 0.2 electron masses. Estimate what the model leaves out.

**Solution**

**(a) The actions**

Measured from the electron's energy, the barrier is U(x) = φ(1 − x/w). The wave decays locally at the rate

κ(x) = √(2mU)/ħ = κ₀ √(1 − x/w), with κ₀ = √(2mφ)/ħ.

The action is the integral of κ over the path. With u = x/w, the second step, from the trap to the foot of the barrier, has

S₂ = κ₀w ∫ from s to 1 of (1 − u)^(1/2) du = (2/3) κ₀w (1 − s)^(3/2).

Setting s = 0 gives the action of the whole barrier,

S = (2/3) κ₀w.

The first step has the remainder:

S₂ = S(1 − s)^(3/2),  S₁ = S[1 − (1 − s)^(3/2)].

The direct tunnelling factor is exp(−2S). Its exponent is denoted G = 2S.

**(b) The flow and its maximum**

Let f be the probability that the trap is occupied, and let f_M and f_S be the occupations of the metal and semiconductor states at the same energy. The trap holds at most one electron, and spin is ignored. With c₁ = ν exp(−2S₁), electrons enter from the metal at the rate c₁f_M(1 − f) and return at the rate c₁f(1 − f_M). The products f_M f cancel in the difference, so the net flow into the trap is c₁(f_M − f). In the same way, the net flow out to the semiconductor is c₂(f − f_S), with c₂ = ν exp(−2S₂).

In the steady state the two flows are equal:

c₁(f_M − f) = c₂(f − f_S), so f = (c₁f_M + c₂f_S)/(c₁ + c₂).

Inserting f into the second flow gives

J = c₂(f − f_S) = [c₁c₂/(c₁ + c₂)] (f_M − f_S).

The steps act like resistances in series, and the slower one limits the flow. The occupations do not depend on s at fixed energy, so it is enough to maximize R = c₁c₂/(c₁ + c₂).

Since S₁ + S₂ = S, the product is c₁c₂ = ν² exp(−2S), wherever the trap sits. The sum is

c₁ + c₂ = ν exp(−S) [exp(S₂ − S₁) + exp(S₁ − S₂)] = 2ν exp(−S) cosh(S₁ − S₂).

Hence

R = ν exp(−S) / [2 cosh(S₁ − S₂)].

From part (a),

S₁ − S₂ = S[1 − 2(1 − s)^(3/2)],

which rises steadily from −S at s = 0 to +S at s = 1. It therefore passes through zero once. The hyperbolic cosine has its least value there, so R has a single maximum, at S₁ = S₂. The condition reads

(1 − s)^(3/2) = 1/2,

s = 1 − 2^(−2/3) = 0.370.

The best trap lies 0.370 of the width from the metal, which is the high side. It is nearer to the metal than the middle because the barrier is higher there, and a shorter path uses up half the action.

Elastic transfer also requires the trap level to coincide with the electron's energy. Its depth below the local band edge must then be

U(sw) = φ(1 − s) = 2^(−2/3) φ = 0.630 φ.

Position and depth are thus tied together. A trap of another depth E_t is resonant with this electron at x = w(1 − E_t/φ), which is not the optimum.

At the optimum R = (ν/2) exp(−S). The two-step exponent is half the direct one.

**(c) Sharpness and unequal prefactors**

The rate falls to half its maximum when cosh(S₁ − S₂) = 2, that is, when S₁ − S₂ = ±ln(2 + √3) = ±1.317. Solving for the position gives

(1 − s)^(3/2) = (1/2)(1 ∓ 1.317/S).

The upper sign belongs to the edge farther from the metal. Both edges lie inside the barrier if S > 1.317. For thick barriers they approach the optimum as 1/S.

Now let the first step have r times the prefactor of the second, with both prefactors independent of s. The product c₁c₂ is still independent of s, and a sum of two positive numbers with a fixed product is least when they are equal. The condition becomes

r exp(−2S₁) = exp(−2S₂), or 2(S₁ − S₂) = ln r.

Inserting S₁ − S₂ and G = 2S gives

G[1 − 2(1 − s)^(3/2)] = ln r,

(1 − s)^(3/2) = (1/2)(1 − ln r/G).

This has a solution inside the barrier for |ln r| < G. For small |ln r|/G, expanding the power 2/3 to first order gives

s ≈ 0.370 + (2/3) 2^(−2/3) ln r/G = 0.370 + 0.420 ln r/G.

If the metal side is faster (r > 1), the trap moves away from the metal and so shortens the slower step. Equal actions are thus the optimum for equal prefactors, or the limit for large G at fixed r.

A one-dimensional wave-mechanical model supplies its own prefactors. Let the trap be an attractive delta function, let the mass be the same everywhere, and let the electron in the metal have kinetic energy 5φ, hence wave number k = √5 κ₀. Consider a wave of unit amplitude at the trap, where the decay constant is κ_t, and express outflow in units of ħ/m. The WKB connection at the foot gives an outflow κ_t exp(−2S₂) to the semiconductor.

On the metal side, an outgoing wave of amplitude 1 at x = 0 joins a barrier wave whose part growing towards the trap has squared amplitude (1 + k²/κ₀²)/4 at x = 0. At the trap this has become (1 + k²/κ₀²)(κ₀/κ_t) exp(2S₁)/4. Dividing the outflow k by this value gives

κ_t [4kκ₀/(k² + κ₀²)] exp(−2S₁).

The ratio of prefactors is therefore

r = 4kκ₀/(k² + κ₀²) = 4√5/6 = 1.491.

For G = 30.5 the shift formula puts equal outflows at s = 0.3755. The solution with Airy functions, which does not use WKB, gives 0.3760.

The trap produces a resonance with partial widths Γ₁ and Γ₂, and its transmission integrated over energy is proportional to Γ₁Γ₂/(Γ₁ + Γ₂), the same combination as in the rate model. The maximum of this quantity lies at s = 0.3747, slightly nearer to the metal than the point of equal outflow. The reason is a factor common to both widths. The trap state decays as exp(−κ_t|x − sw|), so its normalized density at the trap is κ_t. Together with the κ_t in each outflow, this makes both widths proportional to κ_t², that is, to 1 − s. The quantity to maximize is then

(1 − s)/cosh(S₁ − S₂ − ½ ln r).

Near the point of equal outflow, the logarithm of the hyperbolic cosine is approximately half the square of its argument, and the argument changes with s at the rate 3S√(1 − s). Setting the derivative of the logarithm to zero gives the displacement

δs ≈ −1/[9S²(1 − s)²] ≈ −0.0012,

in agreement with the difference between 0.3760 and 0.3747. For G = 122 and 367 the maximum lies at 0.3714 and 0.3705, so it approaches 0.370 as the barrier becomes more opaque.

A trap localized in all three directions also emits waves with a lateral wave number q. For small q this adds q²∫dx/κ to the exponent of a step, and summing over q gives a prefactor proportional to 1/∫dx/κ. The integral is (2w/κ₀)[1 − √(1 − s)] for the first step and (2w/κ₀)√(1 − s) for the second. Near s = 0.370 this multiplies r by about 3.8 (about 4.1 if the sum over q is done without the small-q expansion), and for G = 30.5 the optimum moves to about s = 0.39. This shift, too, vanishes as G grows.

**(d) Other energies and other shapes**

An electron at an energy E above the one considered so far meets a smaller triangle, of height φ − E and width w(1 − E/φ). The derivation applies unchanged to this triangle, so the optimum is

x = 0.370 w(1 − E/φ).

For E = 0.3φ this is 0.259w. The fraction 0.370 of the full width w therefore belongs to the energy at which the band edge stands at x = w.

For a barrier U = φ(1 − x/w)^p with p ≥ 0, κ varies as (1 − u)^(p/2), and the action left beyond the trap varies as (1 − s)^(p/2 + 1). Setting it to half the whole gives

s = 1 − 2^(−2/(p + 2)).

A rectangular barrier (p = 0) gives the middle, s = 0.5, and the triangle (p = 1) gives 0.370. A parabolic barrier that flattens out at its foot (p = 2), as in a uniformly doped depletion layer crossed at the energy of the bulk band edge, gives 0.293.

**(e) A contact on GaN**

The electron starts at the metal Fermi level. A field of 1 MV/cm is 0.1 eV/nm for an electron, so w = 1.0/0.1 = 10 nm. The decay constant at the metal is κ₀ = 2.291 nm⁻¹, and

S = (2/3)(2.291)(10) = 15.27,  G = 30.55.

The best trap lies 3.70 nm from the metal and 0.63 eV below the local band edge. Each step has an action of 7.64. The exponential factors are

direct: exp(−30.55) = 5.4 × 10⁻¹⁴,
two-step: (1/2) exp(−15.27) = 1.2 × 10⁻⁷.

Their ratio is about 2 × 10⁶. It compares one attempt with one attempt at the same energy and with the same ν. A ratio of currents would also need the density of resonant traps and the true attempt rates.

The half-rate window runs from 3.34 to 4.07 nm and is 0.73 nm wide. A resonant trap in the middle, at 5 nm, has S₁ − S₂ = 15.27(1 − 2 × 0.5^(3/2)) = 4.47. Its rate is 1/cosh 4.47 = 0.023 of the best. If the first step has ten times the prefactor of the second, the optimum moves to 4.02 nm.

The following estimates change the barrier while holding φ, the surface field and the mass fixed, and then maximize the rate again. The factor is the new maximum relative to the plain model.

- Image force, with relative permittivity 5.3: 3.80 nm, factor 2.0. This high-frequency value gives a larger image force than the static value of 9. Both numbers depend on keeping the classical 1/x form down to the metal surface. Holding the image potential constant within 0.2 to 0.4 nm of the metal gives 3.75 to 3.73 nm and a factor of 1.7 to 1.6. The combined entry below contains the same term.
- Band curvature from a doping of 10¹⁷ cm⁻³: 3.73 nm, factor 0.88.
- Two-band dispersion, with U replaced by U(1 − U/E_g) in κ² and a gap E_g = 3.4 eV: 3.87 nm, factor 4.2.
- These three together: 3.97 nm, factor 6.1.
- A trap that is positively charged when empty, with its image in the metal and static screening: 3.61 nm, factor 9.8. This factor counts no action inside the Coulomb well around the trap and overstates the effect. Holding the Coulomb potential constant within 0.3 or 0.5 nm of the trap gives 6.4 or 4.3, and a normalized one-dimensional wave solution gives about 3. The shift of about 0.09 nm towards the metal is nearly the same in each treatment.

The positions stay within the half-rate window of the plain model, while the rate changes by factors of several, whose size for the image force and the charged trap depends on how the potential is treated at short range. In these cases the position is the more robust result. The estimates do not cover all the effects at once, nor their combination with unequal prefactors.

Temperature affects the two paths differently. At an energy E above the Fermi level, the supply of electrons falls roughly as exp(−E/kT), with 1/kT = 38.7 eV⁻¹ at 300 K. The direct exponent becomes G(1 − E/φ)^(3/2), which at E = 0 falls at the rate 1.5G/φ = 45.8 eV⁻¹. The gain in tunnelling exceeds the loss in supply, and the product peaks where

45.8 √(1 − E/φ) = 38.7,

at E ≈ 0.29 eV. For two steps through the best trap at each energy, the corresponding rate is at most 1.5S/φ = 22.9 eV⁻¹, which is less than 38.7 eV⁻¹. The flow per unit energy is then greatest within about kT of the Fermi level, provided that suitable traps are equally available at every energy. The flow as a whole is spread over several kT. The factor of 2 × 10⁶ thus compares the paths at the Fermi level, not at the best energy of each.

The parameters are rough typical values for a metal on n-type GaN. The field is about one third of a rough breakdown field of 3 MV/cm. With the stated doping it corresponds to a total band bending of about 25 V, which is a plausible reverse-bias condition. Real contacts depart from the model through the image force, the dispersion in the gap, the lateral spreading described in part (c) and possibly the charge of the trap. For the numbers used here, each of these alone moves the optimum by up to about 0.2 nm, and the image force by about 0.03 to 0.1 nm, depending on its form near the metal. The first three all move it away from the metal. Together they shift it by about 0.4 to 0.5 nm if the image potential is kept down to the metal surface, and by somewhat less if it is cut off there. This places the optimum near the upper edge of the half-rate window of the plain model or slightly beyond it. Deep traps may also exchange energy with the lattice. The steps are then no longer elastic, the link between position and depth is loosened, and the present calculation does not say how far the optimum moves. The remaining values are listed in the numerical output.

Numbers as computed

```
barrier height: 1.00 eV; field: 1.00 MV/cm
mass: 0.20 electron masses; doping: 1.0e+17 cm^-3
static and fast relative permittivity: 9.0, 5.3
band gap: 3.4 eV; temperature: 300 K; kT: 0.02585 eV
barrier width w: 10.00 nm
decay constant at metal: 2.2912 1/nm
whole action S: 15.274; direct exponent G: 30.549
optimum fraction, formula: 0.37004; maximized rate: 0.37004
optimum position: 3.700 nm from metal
required trap depth: 0.630 eV
actions at optimum S1, S2: 7.637, 7.637
direct factor exp(-2S): 5.406e-14
one-step factor at optimum exp(-S): 2.325e-07
two-step factor exp(-S)/2: 1.163e-07
two-step over direct factor: 2.150e+06
half-rate window: 3.343 to 4.068 nm
half-rate window width: 0.725 nm
rate at middle / rate at optimum: 0.0228
decay length at optimum trap: 0.550 nm
fraction of w at energy 0.3 phi above foot: 0.2590
optimum fraction, parabolic barrier: 0.2929
position for prefactor ratio 10: 4.021 nm
wave model: metal kinetic energy / phi: 5.0
wave model: prefactor ratio r: 1.491
wave model: equal-width fraction: 0.37598
shift formula for that r: 0.37554
wave model: G = 30.5, best fraction = 0.37472
wave model: G = 122.2, best fraction = 0.37136
wave model: G = 366.6, best fraction = 0.37049
neglected effects: best position, rate relative to plain model
  image force: 3.80 nm, factor 1.98
  doping curvature: 3.73 nm, factor 0.882
  two-band dispersion: 3.87 nm, factor 4.17
  these three together: 3.97 nm, factor 6.14
  charged empty trap: 3.61 nm, factor 9.82
dominant energy above Fermi level, direct: 0.287 eV
dominant energy above Fermi level, two-step: 0.000 eV
exponent slope, direct: 45.82 1/eV; 1/kT: 38.68 1/eV
exponent slope, two-step: 22.91 1/eV
total band bending for this field and doping: 24.9 V
rough breakdown field: 3.0 MV/cm
field / rough breakdown field: 0.33
```
